# Charge storage and the Z-shaped characteristic of a resonant-tunnelling diode

Before computing the current of a resonant-tunnelling diode, one has to decide which variable to step. If the voltage is fixed and the charge in the well is iterated to self-consistency, the answer may depend on the starting charge, and part of the characteristic may never appear. If the energy of the well level is stepped instead, and the voltage is computed afterwards, the whole curve comes out in one pass. The choice matters when the diode is bistable, so these notes work out when that happens.

## 1. The empty well

The emitter barrier has thickness $b_e$, the well $w$ and the collector barrier $b_c$. Distances are measured from the well centre to the two contacts:

$$d_e=b_e+\tfrac w2,\qquad d_c=b_c+\tfrac w2,\qquad D=d_e+d_c .$$

The contacts are treated as metallic, so the whole voltage $V$ drops across $D$. Energies are electron energies counted from the emitter band edge. A positive $V$ lowers the collector, and a positive field $F$ means that the electron's potential energy falls by $eF$ per unit length towards the collector.

Let $E_0$ be the lowest level measured from the well bottom. The bottom is taken as flat, at the potential of the well centre. With no charge the field is $V/D$, and the level lies at

$$E_r=E_0-eV\frac{d_e}{D}.$$

The emitter has Fermi energy $E_F$. Tunnelling conserves the in-plane momentum, so the longitudinal energy must equal $E_r$, and current flows while $0<E_r<E_F$. It stops when the level sinks below the band edge, at

$$eV_{\rm low}=E_0D/d_e .$$

The example is a GaAs/AlGaAs diode with $w=8$ nm, barriers of 5 and 10 nm, height $V_b=0.32$ eV and $E_F=10$ meV. The mass, $0.067\,m_e$ everywhere, and the permittivity, 12.9, are rough GaAs values. The finite well gives $E_0=48.67$ meV. With the thin barrier at the emitter, $d_e=9$ nm and $d_c=14$ nm, so $V_{\rm low}=48.67\times23/9=124.4$ mV. So far each voltage has one state.

## 2. Charge with a constant filling

Put $n$ electrons per unit area in a sheet at the well centre. Poisson's equation for the electron's potential energy $W$ is $W''=-(e^2n/\varepsilon)\,\delta(z-d_e)$. Since $W'=-eF$, crossing the sheet gives $-eF_c+eF_e=-e^2n/\varepsilon$, or

$$F_c=F_e+\frac{en}{\varepsilon}.$$

The stored electrons weaken the pull on the emitter side and strengthen it on the collector side. The voltage is

$$V=F_ed_e+F_cd_c=F_eD+\frac{en\,d_c}{\varepsilon}.$$

Solving for $F_e$ and inserting it in $E_r=E_0-eF_ed_e$ gives

$$E_r=E_0-eV\frac{d_e}{D}+Un,\qquad U=\frac{e^2d_ed_c}{\varepsilon D}.$$

Stored charge lifts the level. The lift per electron vanishes if the sheet approaches either contact, which then screens it, and it is unchanged when the two barriers are exchanged.

At zero temperature the emitter states with longitudinal energy $E_r$ are occupied up to in-plane energy $E_F-E_r$. The two-dimensional density of states, spin included, is $\nu=m/(\pi\hbar^2)=2.80\times10^{10}$ cm$^{-2}$ per meV. (The numerical output prints this density of states directly in cm$^{-2}$ per meV; the factor 1e10 in its label is superfluous.) Suppose a fixed fraction $p$ of the matching well states is filled:

$$n=\nu p(E_F-E_r),\quad 0<E_r<E_F;\qquad n=0,\quad E_r<0 .$$

Substitution in the level equation gives the filled branch,

$$(1+U\nu p)E_r=E_0-eV\frac{d_e}{D}+U\nu pE_F .$$

It ends at $E_r=0$, where $eV_{\rm high}=(D/d_e)(E_0+U\nu pE_F)$. The empty branch already exists above $V_{\rm low}$. Between the two voltages both states are possible, and the window is

$$\Delta V=V_{\rm high}-V_{\rm low}=\frac{D}{ed_e}U\nu pE_F=\frac{e\,(\nu pE_F)\,d_c}{\varepsilon}.$$

This is the extra voltage which the stored charge drops between well and collector. It vanishes for $p=0$, as it must. For $p=1$ the density is $2.80\times10^{11}$ cm$^{-2}$. Each $10^{11}$ cm$^{-2}$ steps the field by 0.0140 MV/cm, or 1.40 mV/nm, so the largest possible window is about $1.40\times2.80\times14\approx55$ mV.

## 3. What sets the filling

The constant $p$ must be replaced by a competition between the two barriers. Let $\Gamma_e$ and $\Gamma_c$ be the level widths due to escape through each, so that the escape rates are $\Gamma_i/\hbar$.

**Density at the walls.** Let the well wavefunction be a standing wave of amplitude $A$ and wavenumber $k=\sqrt{2mE_0}/\hbar$. Then $\psi^2+\psi'^2/k^2=A^2$ throughout the well. At wall $i$ the function joins a decaying one, so $|\psi'|=\kappa_i|\psi|$ and

$$\psi_i^2=\frac{A^2k^2}{k^2+\kappa_i^2}.$$

For the norm, $(\psi\psi')'=\psi'^2-k^2\psi^2$ gives $\psi^2=A^2/2-(\psi\psi')'/(2k^2)$. Integration over the well yields $A^2w/2+\sum_i\kappa_i\psi_i^2/(2k^2)$, because $\psi\psi'$ is $-\kappa\psi^2$ at the right wall and $+\kappa\psi^2$ at the left. The tails add $\psi_i^2/(2\kappa_i)$ each, with $\kappa$ held at its wall value. For each wall the two terms combine to

$$\psi_i^2\,\frac{\kappa_i^2+k^2}{2k^2\kappa_i}=\frac{A^2}{2\kappa_i}.$$

The norm is therefore $A^2L/2=1$, with $L=w+1/\kappa_a+1/\kappa_b$, where $a$ and $b$ label the walls.

**Escape through a barrier.** In a sloping barrier whose $\kappa(z)$ varies slowly, the semiclassical wave reaches the outer face with amplitude

$$a=\psi_i\sqrt{\kappa_1/\kappa_2}\;e^{-S},\qquad S=\int\kappa\,dz .$$

Here $\kappa_1$ belongs to the inner face, next to the well, and $\kappa_2$ to the outer face. Outside there is an outgoing wave of amplitude $t$ and wavenumber $k_o$. With a reflected amplitude $r_b$ in the barrier, matching value and slope gives $a+r_b=t$ and $\kappa_2(r_b-a)=ik_ot$. Eliminating $r_b$ leaves $2\kappa_2a=(\kappa_2-ik_o)t$, hence $|t|^2=4\kappa_2^2a^2/(\kappa_2^2+k_o^2)$. The escape rate is the flux $(\hbar k_o/m)|t|^2$. Multiplying by $\hbar$ and inserting $\psi_i^2=(2/L)k^2/(k^2+\kappa_1^2)$,

$$\Gamma_i=\frac{8\hbar^2}{mL}\;\frac{k^2\kappa_1}{k^2+\kappa_1^2}\;\frac{k_o\kappa_2}{k_o^2+\kappa_2^2}\;e^{-2S}.$$

If $h_1$ and $h_2$ are the barrier heights above $E_r$ at the two faces, the linear slope gives

$$S=\frac{2\sqrt{2m}}{3\hbar}\,b\,\frac{h_1^{3/2}-h_2^{3/2}}{h_1-h_2}.$$

On the emitter side $h_1=V_b-eF_eb_e-E_r$ and $h_2=V_b-E_r$. On the collector side $h_2=V_b-eV-E_r$ and $h_1=h_2+eF_cb_c$. The outside wavenumbers are $\sqrt{2mE_r}/\hbar$ for the emitter and $\sqrt{2m(E_r+eV)}/\hbar$ for the collector. Thus $\Gamma_e$ vanishes as $\sqrt{E_r}$ at the band edge.

**Rate balance.** For one in-plane state, filling minus return through the emitter barrier is $\Gamma_e[f_e(1-f_w)-f_w(1-f_e)]/\hbar=\Gamma_e(f_e-f_w)/\hbar$, where $f_e$ and $f_w$ are the emitter and well occupations. The matching collector states are empty because $eV>E_F$. Summing over in-plane states,

$$\frac{dn}{dt}=\frac{\Gamma_e}{\hbar}\left[\nu(E_F-E_r)-n\right]-\frac{\Gamma_c}{\hbar}n .$$

In the steady state

$$n=\nu(E_F-E_r)\frac{\Gamma_e}{\Gamma_e+\Gamma_c},\qquad J=\frac{en\Gamma_c}{\hbar}.$$

A collector barrier that leaks much less than the emitter barrier gives a filling near one, and the opposite case gives a nearly empty well.

These formulas were tested against scattering states of the same potential, with the well bottom kept flat. At a nominal $E_r=5$ meV, for emitter/collector barriers of 5/10, 7.5/7.5 and 10/5 nm, the fillings are 0.968, 0.077 and $1.08\times10^{-4}$. The scattering integrals give 0.917, 0.072 and $1.02\times10^{-4}$. They count charge inside the well walls alone, which omits about 4% in the barrier tails, and they stop 30 widths from the resonance, which omits another 1%. With both restored the values are 0.967, 0.076 and $1.07\times10^{-4}$. Widths agree within 4%, currents within 5%, and the level within 0.3 meV. Equal barriers do not give half filling: here the bias lowers the collector barrier, and the emitter wavenumber is small.

## 4. The complete curve and its folds

Choose $E_r$. The emitter field follows at once from $eF_e=(E_0-E_r)/d_e$. More charge raises $F_c$ and $V$, which makes the collector barrier easier to cross. As long as this exponential effect dominates the prefactors, the right-hand side of the filling equation falls with $n$, and there is one solution $n(E_r)$. The voltage is then

$$eV=\frac{D}{d_e}\left[E_0-E_r+Un(E_r)\right].$$

This answers the opening question: step $E_r$, because $V$ is a single-valued function of it. The reverse need not hold. Differentiation gives

$$e\frac{dV}{dE_r}=\frac{D}{d_e}\left(U\frac{dn}{dE_r}-1\right),$$

so the filled branch ends where $U\,dn/dE_r=1$. Subtracting $eV_{\rm low}$,

$$\Delta V=\max_{E_r}\left[\frac{en(E_r)d_c}{\varepsilon}-\frac{E_rD}{ed_e}\right]\le\frac{e\nu E_Fd_c}{\varepsilon}.$$

The bound follows from $n\le\nu E_F$ and $E_r\ge0$, and it is the earlier result for $p=1$.

The opposite limit is weak filling. Write $\Gamma_e/\Gamma_c=r\sqrt x$ with $x=E_r/E_F$ and constant $r\ll1$. For small $x$ the bracket, in energy units, is $(D/d_e)E_F(\lambda r\sqrt x-x)$ with $\lambda=U\nu$. Its derivative vanishes at $\sqrt x=\lambda r/2$, and

$$e\Delta V\simeq\frac{D}{d_e}E_F\frac{(\lambda r)^2}{4}.$$

For the 10/5 nm polarity, $\lambda=2.15$, and the filling at $x=1/2$ gives $r=1.078\times10^{-4}\sqrt2=1.52\times10^{-4}$. With $D/d_e=23/14$ the window is $4.4\times10^{-7}$ mV, against $3.5\times10^{-7}$ mV from the full curve. The terms dropped in $x$ and $r\sqrt x$ are far too small to explain the gap, so it reflects the change of $r$ between 5 meV and the band edge.

## 5. Which states survive

At fixed voltage a small change $\delta n$ moves the level by $U\delta n$. Write the steady-state condition as $n=g(E_r,n)$, where the second argument carries the dependence of $\Gamma_c$ on charge. The rate equation is $dn/dt=(\Gamma/\hbar)(g-n)$ with $\Gamma=\Gamma_e+\Gamma_c$. Linearized about a steady state,

$$\frac{d\,\delta n}{dt}=\frac{\Gamma}{\hbar}\left(U\frac{\partial g}{\partial E_r}+\frac{\partial g}{\partial n}-1\right)\delta n .$$

Along the curve of steady states, $dn/dE_r=\partial g/\partial E_r+(\partial g/\partial n)(dn/dE_r)$. Eliminating $\partial g/\partial E_r$ turns the bracket into

$$\left(1-\frac{\partial g}{\partial n}\right)\left(U\frac{dn}{dE_r}-1\right).$$

The first factor is positive, since $g$ falls with $n$. A state is therefore stable when $U\,dn/dE_r<1$, that is, when $V$ falls as $E_r$ rises. The filled branch satisfies this, and the section between the folds does not. On the empty branch $\Gamma_e=0$, so an added charge decays at the rate $\Gamma_c/\hbar$.

In a plot of current against voltage, the filled branch runs right to $V_{\rm high}$, the unstable one runs back to $V_{\rm low}$ at lower current, and the empty one runs right again. This is the Z. The circuit contains no series resistance, so the fold comes from the stored charge.

With the thick barrier at the collector, the upper fold has $E_r=0.475$ meV and filling 0.846. The density is $n=2.80\times(1-0.0475)\times0.846=2.26$ in units of $10^{11}$ cm$^{-2}$. Scaling the 54.96 mV bound by $2.256/2.799$ gives 44.3 mV, and the level term is $0.475\times23/9=1.2$ mV. The window is the difference, 43.1 mV, so $V_{\rm high}=124.4+43.1=167.5$ mV. Treating the sloping barriers exactly instead of semiclassically lowers the window by about 0.8 mV. With $\Gamma_c=0.387$ μeV the current there is 21 A/cm².

At 145.9 mV, the middle of the window, the three solutions are:

- filled: $E_r=3.98$ meV, $n=1.62\times10^{11}$ cm$^{-2}$, $J=10.6$ A/cm²;
- unstable: $E_r=0.003$ meV, $n=1.10\times10^{11}$ cm$^{-2}$, $J=6.7$ A/cm²;
- empty: no charge and no current in this model.

The rate equation was also followed in time. Raising the charge of the unstable state by 1% led to the filled state, and lowering it by 1% emptied the well. Sweeps in steps of 0.5 mV jumped at 167.8 mV going up and at 124.3 mV going down, within one step of the predicted folds.

## 6. Exchanging the barriers

Now compare the two polarities of one diode, with $E_F$ and all layers held fixed. The window can be written as

$$e\Delta V=\frac{D}{d_e}\max_{E_r}\left[Un(E_r)-E_r\right].$$

Exchange leaves $U$ and $D$ unchanged. Suppose that the polarity with the thicker collector barrier has the larger $n$ at each $E_r$. Its bracket is then larger at each $E_r$, and so is its maximum. Its factor $D/d_e$ is larger too, because its emitter barrier is the thinner one. Hence its window is wider. The condition on $n$ is needed because the bias lowers the collector barrier and can offset extra thickness. In the example it was tested at 25 energies between $10^{-6}E_F$ and $0.99E_F$, and it held at each.

A different comparison keeps the total barrier thickness at 15 nm and moves the well. For collector barriers of 7.5, 8.5, 10 and 11 nm the sharp-level windows are 0.26, 9.7, 43 and 55 mV. The largest currents on the respective curves are 6.7, 18, 21 and 13 A/cm². The window still grows at the last step while the current falls, so the widest window and the largest current do not occur in the same structure.

Between the two polarities, however, the thick collector barrier gives the larger current as well: 21 against 0.19 A/cm². The current is proportional to

$$\frac{\Gamma_e\Gamma_c}{\Gamma_e+\Gamma_c},$$

which is close to the smaller width when the two are very unequal. Except close to the band edge, where $\Gamma_e$ vanishes, that width belongs to the thick barrier in both polarities. At $E_r=5$ meV it is $(1-0.968)\times7.41=0.24$ μeV with the thick barrier at the collector. With the thick barrier at the emitter it is $1.08\times10^{-4}\times49.5=0.0053$ μeV.

## 7. When level width removes the fold

For a sharp level, $n\propto\sqrt{E_r}$ has infinite slope at the band edge, so even the 10/5 nm polarity has a formal fold. Its $3.5\times10^{-7}$ mV window is meaningless beside a level width of 52 μeV. With a Lorentzian level,

$$n(E_r)=\int_0^{E_F}\nu(E_F-E)\,\frac{\Gamma_e(E)}{2\pi}\,\frac{dE}{(E-E_r)^2+\Gamma^2/4}.$$

The prefactor is fixed by the narrow limit: the Lorentzian integrates to $2\pi/\Gamma$, which restores the filling $\Gamma_e/\Gamma$. A fold still needs $U\,dn/dE_r>1$.

With the fields of the empty well, the largest value near the band edge is 0.002 for the 10/5 nm polarity. That polarity is not bistable in this model. For equal barriers the value is 8.5, so a fold remains, although its sharp-level window is only 0.26 mV. With the thick collector barrier, this lifetime broadening raises the lower fold by 0.3 mV, which is small beside 43 mV. Uneven layers broaden the level much more, as the next section shows.

## 8. The model beside a real diode

Barriers and wells of several nanometres are in the range of real GaAs/AlGaAs diodes. The metallic contacts, however, are a simplification. With collector doping of $10^{18}$ cm$^{-3}$, depletion adds 10 mV at the lower fold and 26 mV at the upper, which would widen the window to about 59 mV. This assumes a collector doped more heavily than the emitter. In bulk GaAs, $E_F=10$ meV corresponds to about $8\times10^{16}$ cm$^{-3}$, and a collector doped that lightly would take up 0.13 to 0.33 V at the same fields. With unequal contacts, reversing the bias also changes $E_F$, so the comparison of polarities in Section 6 does not apply directly. At the emitter, the field at the upper fold requires $3.8\times10^{11}$ cm$^{-2}$ of accumulated electrons. As a two-dimensional layer these would have a Fermi energy of 13.6 meV, and using that value gives 57 mV. A truly two-dimensional emitter also changes the supply law, an effect not sized here.

The sheet approximation acts the other way. If $\rho(z)$ is the normalized charge profile, its finite thickness replaces $d_ed_c/D$ in $U$ by $d_ed_c/D-s$, where

$$s=\tfrac12\iint\rho(z)\rho(z')|z-z'|\,dz\,dz'=1.16\ \text{nm}.$$

The reason is that the charge's own potential contains $-(e^2n/2\varepsilon)|z-z'|$, whose average is zero for a sheet. The window shrinks from 43 to about 35 mV in this first-order estimate. Solving for the level with the distributed charge and the slope inside the well together, at the same filling, gives about 33 mV. Restoring the slope inside the well, at fixed fields and $E_r$ near 5 meV, lowers the level by 2.3 meV. Part of this is the same charge effect, so the two corrections should not be added.

Uneven interfaces also narrow the window. One monolayer of GaAs, about 0.28 nm, added to the well lowers $E_0$ by 2.4 meV, so the level varies across the area of a real diode. If the density $n(E_r)$ is averaged over a Gaussian spread of levels, with the fields kept uniform across the area, the 43 mV window falls to about 29 mV for a standard deviation of 1 meV and to about 16 mV for 2 meV. The sub-millivolt window of equal barriers should not be expected to survive such a spread.

Two further changes matter less. A barrier mass of $0.096\,m_e$, used in the exponent alone, gives 47 mV. Used in the level as well, it gives 48 mV and moves the lower fold down by about 10 mV. An emitter at 77 K with $E_F$ held fixed gives 49 mV, without thermally activated scattering.

The empty branch of a real diode also carries current that this model omits. One candidate is emission of an optical phonon, roughly 36 meV in GaAs. At the upper fold voltage the empty level lies $43.1\times9/23=16.9$ meV below the band edge, so an emitter electron can give up at most $16.9+10=26.9$ meV. At zero temperature this channel is therefore closed throughout the bistable window of the example; it opens only at higher voltage, where the level lies deeper. A wider window or a larger $E_F$ could open it: with the accumulation-layer value of 13.6 meV and its 57 mV window, the available energy already reaches about 36 meV. Elastic scattering by impurities or rough interfaces has no such threshold, so the well of a real diode need not be empty on that branch even where the phonon channel is closed.

## Computed results

```
Inputs: mass 0.067 m_e, permittivity 12.9, barrier 0.32 eV
Well 8.0 nm, barriers 5.0 and 10.0 nm, E_F 10.0 meV
d_e, d_c, D = 9.0, 14.0, 23.0 nm
Level above well bottom E_0 = 48.67 meV
2D density of states nu = 27988008543.290 x 1e10 cm^-2 per meV
Field step e/eps per 1e11 cm^-2 = 0.0140 MV/cm
Charging strength U*nu = 2.151 (no unit)
Tests at E_r = 5 meV: formula | scattering states
 b_e=5.0 b_c=10.0 nm: E_r 5.00 | 4.71 meV
  width 7.409 | 7.145 ueV, filling 9.680e-01 | 9.168e-01
  current 7.807e+00 | 8.076e+00 A/cm2
 b_e=7.5 b_c=7.5 nm: E_r 5.00 | 4.95 meV
  width 2.553 | 2.548 ueV, filling 7.653e-02 | 7.227e-02
  current 6.146e+00 | 6.107e+00 A/cm2
 b_e=10.0 b_c=5.0 nm: E_r 5.00 | 4.96 meV
  width 49.544 | 49.530 ueV, filling 1.078e-04 | 1.018e-04
  current 1.820e-01 | 1.804e-01 A/cm2
Thick collector barrier:
 lower fold 124.37 mV, upper fold 167.47 mV
 window 43.09 mV, upper bound 54.96 mV
 sweep jumps: up 167.77 mV, down 124.27 mV
 at upper fold: E_r 0.475 meV, filling 0.846
  n 2.256 x 1e11 cm^-2, J 21.26 A/cm2
  fields F_e 0.0535, F_c 0.0852 MV/cm
  Gamma_e 2.133, Gamma_c 0.387 ueV
States at 145.92 mV (third state: n = 0, J = 0 in the model):
 filled: E_r 3.9822 meV, n 1.615 x 1e11 cm^-2, J 10.64 A/cm2
 unstable: E_r 0.0027 meV, n 1.098 x 1e11 cm^-2, J 6.68 A/cm2
Scan, total barrier 15 nm: b_c (nm), sharp-level window (mV), peak J (A/cm2)
   5.0  3.492e-07  1.937e-01
   6.5  1.306e-03  1.675e+00
   7.5  2.639e-01  6.683e+00
   8.5  9.736e+00  1.831e+01
  10.0  4.309e+01  2.134e+01
  11.0  5.530e+01  1.348e+01
Broadened U dn/dE_r, b_c=5 nm: 2.28e-03, width 51.91 ueV
Broadened U dn/dE_r, b_c=7.5 nm: 8.50, width 2.50 ueV
Neglected effects, thick collector barrier:
 charge spread length 1.155 nm: window 34.78 mV
 slope in well at E_r = 5 meV: level moves -2.34 meV, filling 0.881
 level width raises lower fold by 0.28 mV
 emitter at 77 K: window 48.89 mV
 barrier mass 0.096 in exponent: window 47.38 mV
 collector depletion at 1e+18 cm^-3: extra drop 10.4 mV (lower fold), 25.9 mV (upper)
 emitter accumulation 3.82 x 1e11 cm^-2, as 2D layer E_F 13.6 meV: window 57.49 mV
 phonon feeding at upper fold: available 26.9 meV, needed 36 meV
```
